\section*{Squared Two-Component Orbitals Are Not the Contact Density: Mercury}

\section{The argument under review}

The argument submitted for comment runs as follows. An exact two-component Hamiltonian has the same electronic energies as the Dirac Hamiltonian from which it was built. Its orbitals are normalised and contain the relativistic effects. The electron density at the nucleus of mercury is therefore obtained by evaluating these orbitals at $r=0$, squaring them, and summing over the occupied shells.

The first two sentences are correct. The question is whether the conclusion follows from them, and if it does not, how large the error is and what replaces the squaring.

\section{What the density at the nucleus is}

Atomic units are used in the algebra, and the rest energy is subtracted. For a closed-shell atom in a spherical mean-field potential $V(r)$, the large and small radial functions $P$ and $Q$ obey
\begin{align}
VP+c\left(-\frac{d}{dr}+\frac{\kappa}{r}\right)Q&=\varepsilon P,\\
c\left(\frac{d}{dr}+\frac{\kappa}{r}\right)P+(V-2c^2)Q&=\varepsilon Q .
\end{align}
A filled shell holds $2j+1$ electrons, so the number density is
\begin{equation}
\rho(r)=\sum_{\rm shells}(2j+1)\frac{P^2+Q^2}{4\pi r^2}.
\end{equation}
For a finite nucleus, a component with orbital angular momentum $l$ starts as $r^{l+1}$. It contributes at the origin if $l=0$. This holds for the large component of $s_{1/2}$ ($\kappa=-1$) and for the small component of $p_{1/2}$ ($\kappa=+1$). Both have $j=1/2$, hence
\begin{equation}
\rho(0)=\frac{2}{4\pi}\lim_{r\to0}\left[\sum_{s_{1/2}}\frac{P^2}{r^2}+\sum_{p_{1/2}}\frac{Q^2}{r^2}\right].
\label{eq:density}
\end{equation}

The finite nucleus is essential. Close to a point nucleus $V=-Z/r$ dominates $\varepsilon$ and $2c^2$. Inserting $P=ar^\gamma$ and $Q=br^\gamma$ gives
\begin{equation}
-Za+c(\kappa-\gamma)b=0,\qquad c(\gamma+\kappa)a-Zb=0 .
\end{equation}
A nonzero solution requires $Z^2-c^2(\kappa^2-\gamma^2)=0$, so $\gamma=\sqrt{1-Z^2/c^2}$ for $|\kappa|=1$. The density then varies as $r^{2\gamma-2}$ and diverges. A nucleus of radius $R$ cuts this off at $r\sim R$, which gives $\rho(0)\propto R^{2\gamma-2}$ to leading order in small $R$.

\section{Where the argument fails}

Use separately orthonormal bases for $P$ and $Q$, with the small basis spanning $(d/dr+\kappa/r)$ applied to the large one. Let $\Pi$ be the matrix of that derivative, and let $V$ and $W$ now denote the potential matrices in the large and small bases. Then
\begin{equation}
H=\begin{pmatrix}V&c\Pi^\dagger\\ c\Pi&W-2c^2\end{pmatrix}.
\end{equation}
The positive-energy eigenvectors are the upper half of the spectrum, above the gap of about $2c^2$; they include the bound orbitals, although these have $\varepsilon<0$ once the rest energy is subtracted. Collect their large and small coefficients as the columns of $A$ and $B$. With $X=BA^{-1}$ these columns are $\binom{1}{X}A$, so $\binom{1}{X}$ spans the same space. Its columns have overlap $1+X^\dagger X$, and orthonormal columns are
\begin{equation}
U_+=\begin{pmatrix}N\\XN\end{pmatrix},\qquad N=(1+X^\dagger X)^{-1/2},
\end{equation}
because $U_+^\dagger U_+=N(1+X^\dagger X)N=1$. Any unitary rotation of these columns would serve as well; the Hermitian $N$ is the usual choice, and the squared values quoted below refer to it, whereas expectation values of transformed operators do not depend on the choice. This space is spanned by eigenvectors, so $H$ maps it into itself:
\begin{equation}
HU_+=U_+H_2,\qquad H_2=U_+^\dagger HU_+ .
\label{eq:invariant}
\end{equation}
If $H_2\phi=\varepsilon\phi$, then $HU_+\phi=U_+H_2\phi=\varepsilon U_+\phi$. The energies agree, as the argument says. The same line also shows what $\phi$ is. The Dirac orbital is
\begin{equation}
\psi=U_+\phi,\qquad \psi_L=N\phi,\qquad \psi_S=XN\phi .
\end{equation}
Thus $\phi$ is not the large component, and its square at the origin is not a term of Eq.~\eqref{eq:density}. Equal energies do not license the use of an untransformed operator.

The repair is to transform the operator as well. Let $D$ be the matrix of $\delta(\mathbf r)$, with diagonal blocks $D_{LL}$ and $D_{SS}$. Then
\begin{equation}
\langle\psi|D|\psi\rangle=\langle\phi|D_2|\phi\rangle,\qquad
D_2=U_+^\dagger DU_+=N\left(D_{LL}+X^\dagger D_{SS}X\right)N .
\label{eq:operator}
\end{equation}
Squaring $\phi$ replaces $D_2$ by $D_{LL}$. The difference is the picture-change error. For $s_{1/2}$ it consists of the missing factors $N$. For $p_{1/2}$ the large basis functions vanish at the origin, so squaring gives zero and the whole contribution is lost.

\section{A criterion that does not mention wave functions}

One might reply that $D_{LL}$ is an equally good definition of the density in the new picture. An energy decides the matter. Add $\lambda D$ to $H$ at fixed mean-field potential and decouple again for each $\lambda$. With a dot for $d/d\lambda$ at $\lambda=0$, Eq.~\eqref{eq:invariant} gives
\begin{align}
\dot H_2&=D_2+\dot U_+^\dagger HU_++U_+^\dagger H\dot U_+\nonumber\\
&=D_2+\dot U_+^\dagger U_+H_2+H_2U_+^\dagger\dot U_+ .
\end{align}
Set $K=U_+^\dagger\dot U_+$. Differentiating $U_+^\dagger U_+=1$ gives $K^\dagger=-K$, so
\begin{equation}
\dot H_2=D_2+H_2K-KH_2 .
\end{equation}
In an eigenvector of $H_2$ the last two terms give $\varepsilon\langle K\rangle-\varepsilon\langle K\rangle=0$. Therefore
\begin{equation}
\frac{d\varepsilon}{d\lambda}=\langle\phi|D_2|\phi\rangle .
\end{equation}
The two-component energies themselves respond to a contact perturbation through $D_2$, not through $D_{LL}$.

\section{Mercury}

The neutral atom was solved self-consistently with the Dirac--Kohn--Sham equations and Dirac's local exchange functional. The nucleus is a Gaussian charge distribution with a chosen rms radius $R=5.5\times10^{-5}$~\AA. Electron correlation, the Breit interaction, quantum-electrodynamic corrections, nuclear recoil and relativistic corrections to the functional are left out. The values below are a reference at this level, not a prediction of a measurement.

The occupied $j=1/2$ energies before and after decoupling differ by at most $3\times10^{-8}$~eV. The densities, in \AA$^{-3}$ and for two electrons per shell, are as follows.

\begin{center}
\begin{tabular}{lccc}
shell & from $D_2$ & squared $\phi$ & ratio\\
$1s_{1/2}$ & $1.314\times10^7$ & $4.258\times10^7$ & 3.24\\
$2s_{1/2}$ & $1.987\times10^6$ & $6.572\times10^6$ & 3.31\\
$6s_{1/2}$ & $2.11\times10^3$ & $7.01\times10^3$ & 3.32\\
$2p_{1/2}$ & $1.488\times10^5$ & 0 & 0\\
$5p_{1/2}$ & $1.77\times10^3$ & 0 & 0
\end{tabular}
\end{center}

Summed over all occupied shells, the transformed operator gives
\begin{equation}
\rho(0)=(1.572+0.020)\times10^7=1.592\times10^7\ \text{\AA}^{-3},
\end{equation}
where the terms come from $s_{1/2}$ and $p_{1/2}$. In atomic units the total is $2.359\times10^6$~bohr$^{-3}$. The four-component density, read from the radial grid well inside the nucleus, agrees with it to about one part in $10^5$. Squaring gives $5.114\times10^7$~\AA$^{-3}$, or $7.577\times10^6$~bohr$^{-3}$. Relative to the transformed result the error is
\begin{equation}
\frac{5.114}{1.592}-1=2.21,
\end{equation}
that is, 221\%. The energy criterion was tested by finite differences: it gives $1.314\times10^7$~\AA$^{-3}$ for $1s$ and $1.488\times10^5$~\AA$^{-3}$ for $2p_{1/2}$, in agreement with $D_2$. A finer basis changes either total by less than 0.01\%.

Could the squared values be kept and divided by a common factor? The factor 3.318 found for $6s$ would turn the squared $1s$ value into $1.283\times10^7$~\AA$^{-3}$, about 2\% too low. No factor restores the $p_{1/2}$ terms. They make up 1.2\% of the total, but the $5p_{1/2}$ shell alone contributes 84\% as much as the $6s$ shell.

Halving $R$ in the same electronic potential raises the $1s$ contact density by a factor 1.314. The power law with $\gamma=0.812$ gives $2^{2(1-\gamma)}=1.298$, so the leading term reproduces this growth factor to about 1\% of its value.

\section{Why the error is so large}

A tempting explanation uses the free particle. The condition that $H$ maps $\binom1X$ into its own span reads
\begin{equation}
c\Pi+(W-2c^2)X=X(V+c\Pi^\dagger X).
\label{eq:riccati}
\end{equation}
Without potential, and with $\Pi$ replaced by its singular value $p$, this becomes $cp-2c^2x=cpx^2$. The positive-energy root is $x=(e-c)/p$ with $e=\sqrt{c^2+p^2}$. Since $p^2=(e-c)(e+c)$, one has $x^2=(e-c)/(e+c)$ and
\begin{equation}
N=\frac{1}{\sqrt{1+x^2}}=\sqrt{\frac12\left(1+\frac{c}{\sqrt{c^2+p^2}}\right)} .
\end{equation}
It falls from 1 at low momentum to $1/\sqrt2$ at high momentum. Passing from $\psi_L$ to $\phi=N^{-1}\psi_L$ therefore strengthens high momenta, which gives the right sign. The size is another matter. The value at the origin is the integral of the momentum amplitude. If that amplitude has one sign, the free $N^{-1}$ can raise the value by at most $\sqrt2$, and the density by at most 2. This condition is met by $1s$, whose computed ratio is 3.24, so the free formula cannot account for it. The higher $s$ shells have nodes in momentum space, and the bound as stated does not cover them.

What it omits is the potential in Eq.~\eqref{eq:riccati}. For the Gaussian nucleus
\begin{equation}
V(0)=-\sqrt{\frac6\pi}\,\frac ZR,\qquad
\frac{|V(0)|}{c^2}=1.38\,\frac Zc\,\frac1{Rc}.
\end{equation}
Here $Z/c=\sqrt{1-\gamma^2}=0.584$, and the reduced Compton wavelength $1/c$, about $3.86\times10^{-3}$~\AA, is 70 times $R$. The ratio is $1.382\times0.5838\times70.2\approx56.6$, so the potential is far from weak inside the nucleus. Since the potential is the only term the free formula drops, the rest of the enhancement comes from its effect on $X$. How much of it arises inside the nucleus and how much in the strong field around it was not resolved numerically.

\section{The limit in which squaring is permitted}

For large $c$ at fixed potential, the leading terms of Eq.~\eqref{eq:riccati} give $X\approx\Pi/(2c)$. With $T=\Pi^\dagger\Pi/2$, the nonrelativistic kinetic energy,
\begin{equation}
N\approx1-\frac12X^\dagger X=1-\frac{T}{4c^2}.
\end{equation}
To this order $T\phi=(\varepsilon-V)\phi$. For an $s$ orbital
\begin{equation}
\frac{|\psi_L(0)|^2}{|\phi(0)|^2}\approx1-\frac{\varepsilon-V(0)}{2c^2},
\end{equation}
and squaring is too large by the fraction $|V(0)|/(2c^2)$ when $|\varepsilon|\ll|V(0)|$. The expansion needs momenta of order $1/R$ to be small compared with $c$, so $Rc\gg1$. For real mercury $Rc\approx1/70$, and the expansion fails.

With $c$ multiplied by 100 in the same potential, $Rc\approx1.4$, which is the edge of its range. The estimate is $56.6/(2\times10^4)=0.28\%$, and the computed error of the total is 0.23\%. The sign and size are right, and a deviation of this order is expected where $Rc$ is not large. The control confirms that the discrepancy disappears as the relativistic coupling is removed.

\section{What should replace the claim}

The statement that can stand is this: within a given mean field and basis, the contact density is the expectation value of $D_2$, built with the same $X$ and $N$ that decoupled $H$.

A less complete decoupling can also serve. If $X$ is taken from the bare-nucleus Hamiltonian and the electronic potential is added untransformed, Eq.~\eqref{eq:operator} is no longer an identity for the full mean-field problem. In the fixed converged potential, squaring then gives $5.112\times10^7$~\AA$^{-3}$, essentially the same wrong value. Transforming the contact operator with the bare-nucleus $U_+$ gives a total 0.03\% below the four-component reference. This figure applies to mercury in that potential; a new self-consistent cycle was not carried out.

\section*{Calculated quantities}
\begin{verbatim}
nuclear charge number: 80
nuclear rms radius: 5.50e-05 angstrom
self-consistency iterations: 34
electrons from quadrature: 80.000000
1s orbital energy: -82927.1 eV
6s orbital energy: -6.036 eV
largest 2c-4c energy gap: 2.9e-08 eV
shell densities in angstrom^-3, two electrons per shell
shell, transformed operator, squared orbital, ratio
1s1/2 1.31369e+07 4.25753e+07 3.2409
2s1/2 1.98689e+06 6.57188e+06 3.3076
3s1/2 4.56212e+05 1.51275e+06 3.3159
4s1/2 1.17011e+05 3.88220e+05 3.3178
5s1/2 2.40870e+04 7.99270e+04 3.3183
6s1/2 2.11135e+03 7.00617e+03 3.3183
2p1/2 1.48831e+05 0.00000e+00 0.0000
3p1/2 3.83402e+04 0.00000e+00 0.0000
4p1/2 9.69530e+03 0.00000e+00 0.0000
5p1/2 1.76758e+03 0.00000e+00 0.0000
sum of s shells, transformed: 1.57232e+07 angstrom^-3
sum of p1/2 shells, transformed: 1.98634e+05 angstrom^-3
p1/2 share of contact density: 1.25 %
four-component density on grid: 1.59216e+07 angstrom^-3
total, transformed operator: 1.59218e+07 angstrom^-3
same in atomic units: 2.35937e+06 bohr^-3
total, squared orbitals: 5.11351e+07 angstrom^-3
same in atomic units: 7.57743e+06 bohr^-3
picture-change error, total: 221.16 %
picture-change error, s only: 225.22 %
1s density from energy response: 1.3137e+07 angstrom^-3
2p1/2 density from response: 1.4883e+05 angstrom^-3
free-particle N, smallest in basis: 0.7075
free-particle N, largest in basis: 1.0000
picture-change error with 100 c: 0.229 %
bare decoupling, squared: 5.11173e+07 angstrom^-3
bare decoupling, transformed: 1.59166e+07 angstrom^-3
bare decoupling, residual error: -0.033 %
finer basis, change of transformed total: 0.0028 %
finer basis, change of squared total: 0.0062 %
gamma for Z = 80: 0.81191
1s density growth at half nuclear radius: 1.3137
growth from leading power law: 1.2979
\end{verbatim}
